# Null-Collision Sampling of Free Flights for an Accelerating Electron: test program

```python
"""
Null-collision free flights of an accelerating electron.

Result under test: candidates arrive at constant rate `bound`; a candidate at
time t is accepted with probability rate(t)/bound. If rate <= bound on the path,
the first accepted time has survival S(t) = exp(-H(t)), H = integral of rate,
and a collision of kind j has density rate_j(t) * S(t).

Symbols: v velocity along the force (m/s), energy in eV, rate in 1/s,
H accumulated hazard, A = bound*t - H. Cross sections are round model functions.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, solve_ivp
from scipy.optimize import minimize_scalar, brentq

# ---------- inputs ----------
pressure_mtorr, gas_temp = 100.0, 300.0
field_v_cm, start_ev = 20.0, 1.0
peak_sigma, peak_ev = 16e-20, 12.0        # elastic model, m^2 and eV
inel_sigma, threshold_ev = 8e-20, 12.0    # inelastic model, m^2 and eV
bound, large_bound, low_bound = 1.5e9, 3.0e9, 0.5e9
sheath_cm, rf_mhz = 1.0, 13.56
plasma_density_cm3, coulomb_log = 1e10, 10.0

q, m = const.e, const.m_e
density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp)
field = field_v_cm * 100.0
accel = q * field / m


def speed_of(energy):
    return np.sqrt(2 * q * energy / m)


def energy_of(v):
    return 0.5 * m * v**2 / q


def rates(v):
    """Total and inelastic collision frequency at velocity v."""
    energy = energy_of(v)
    x = energy / peak_ev
    elastic = peak_sigma * 2 * x / (1 + x**2)
    y = np.maximum(energy, threshold_ev) / threshold_ev
    inelastic = inel_sigma * np.log(y) / y
    flux = density * np.abs(v)
    return flux * (elastic + inelastic), flux * inelastic


def column(energy):
    """(density/field) times the integral of the cross section over energy."""
    k_el = density * peak_sigma * peak_ev / field
    k_in = density * inel_sigma * threshold_ev / (2 * field)
    y = np.maximum(energy, threshold_ev) / threshold_ev
    return k_el * np.log(1 + (energy / peak_ev)**2) + k_in * np.log(y)**2


def hazard(t, v_start):
    """Closed-form accumulated hazard for straight motion in a uniform field."""
    v = v_start + accel * t
    return (np.sign(v) * column(energy_of(v))
            - np.sign(v_start) * column(energy_of(v_start)))


def simulate(v_start, cap, count, rng):
    """Null-collision algorithm: times, number of nulls, inelastic flags."""
    time = np.zeros(count)
    nulls = np.zeros(count, dtype=int)
    inelastic = np.zeros(count, dtype=bool)
    alive = np.arange(count)
    while alive.size:
        time[alive] += rng.exponential(1 / cap, alive.size)
        total, inel = rates(v_start + accel * time[alive])
        mark = rng.random(alive.size) * cap
        accepted = mark < total
        inelastic[alive] = mark < inel
        alive = alive[~accepted]
        nulls[alive] += 1
    return time, nulls, inelastic


def ks_scaled(cdf_values):
    """Largest gap between sample and law, times sqrt(sample size)."""
    c = np.sort(cdf_values)
    n = c.size
    i = np.arange(n)
    return max(np.max((i + 1) / n - c), np.max(c - i / n)) * math.sqrt(n)


KS_LIMIT = 2.2   # exceeded by chance with probability near 1e-4
v0 = float(speed_of(start_ev))
rate0 = float(rates(v0)[0])

# ---------- the bound holds at all energies ----------
log_grid = np.linspace(-3, 6, 9001)
scan = rates(speed_of(10**log_grid))[0]
best = log_grid[np.argmax(scan)]
opt = minimize_scalar(lambda s: -rates(speed_of(10**s))[0],
                      bounds=(best - 0.01, best + 0.01), method="bounded")
max_rate, max_energy = -float(opt.fun), 10**float(opt.x)
assert max_rate < bound and np.all(scan < bound)

# ---------- closed-form hazard against time quadrature ----------
t = np.linspace(0, 100e-9, 200001)
v_back = -float(speed_of(8.0))
for start in (v0, v_back):
    numeric = cumulative_trapezoid(rates(start + accel * t)[0], t, initial=0)
    assert np.max(np.abs(numeric - hazard(t, start))) < 1e-5

rate_t, inel_t = rates(v0 + accel * t)
H = hazard(t, v0)
S = np.exp(-H)
mean_time = trapezoid(S, t)

# ---------- survival from the meaning of a collision frequency ----------
t_test = 3e-9
products = []
for steps in (4000, 8000):
    dt = t_test / steps
    products.append(np.prod(1 - rates(v0 + accel * dt * np.arange(steps))[0] * dt))
S_test = math.exp(-hazard(t_test, v0))
err = [p - S_test for p in products]
assert abs(err[0] / err[1] - 2) < 0.02          # first-order convergence
assert abs(2 * products[1] - products[0] - S_test) < 1e-6

# ---------- ordered integrals over null times ----------
tt = np.linspace(0, 10e-9, 20001)
null_rate = bound - rates(v0 + accel * tt)[0]
A_end = bound * tt[-1] - hazard(tt[-1], v0)
nested = np.ones_like(tt)
for k in range(1, 7):
    nested = cumulative_trapezoid(null_rate * nested, tt, initial=0)
    assert abs(nested[-1] / (A_end**k / math.factorial(k)) - 1) < 1e-5

# ---------- integral equation conditioned on the last null ----------
h = tt[1] - tt[0]
decay = math.exp(-bound * h)
memory, s_now = 0.0, 1.0
solution = [1.0]
for i in range(1, tt.size):
    carried = decay * (memory + 0.5 * h * null_rate[i - 1] * s_now)
    s_now = (math.exp(-bound * tt[i]) + carried) / (1 - 0.5 * h * null_rate[i])
    memory = carried + 0.5 * h * null_rate[i] * s_now
    solution.append(s_now)
volterra_error = np.max(np.abs(np.array(solution) - np.exp(-hazard(tt, v0))))
assert volterra_error < 2e-6

# ---------- direct simulation, two admissible bounds ----------
rng = np.random.default_rng(20240)
count = 400000
times, nulls, is_inel = simulate(v0, bound, count, rng)
ks_main = ks_scaled(1 - np.exp(-hazard(times, v0)))
times2, nulls2, _ = simulate(v0, large_bound, count, rng)
ks_large = ks_scaled(1 - np.exp(-hazard(times2, v0)))
assert ks_main < KS_LIMIT and ks_large < KS_LIMIT
for sample, cap in ((nulls, bound), (nulls2, large_bound)):
    assert abs(sample.mean() + 1 - cap * mean_time) < 5 * sample.std() / count**0.5

# number of nulls before the real collision
A = bound * t - H
for k in range(10):
    p = trapezoid(rate_t * np.exp(-bound * t) * A**k / math.factorial(k), t)
    assert abs(np.mean(nulls == k) - p) < 5 * math.sqrt(p * (1 - p) / count)

# kind of collision, jointly with its time
inel_cdf = cumulative_trapezoid(inel_t * S, t, initial=0)
p_inel = inel_cdf[-1]
assert abs(is_inel.mean() - p_inel) < 5 * math.sqrt(p_inel * (1 - p_inel) / count)
ks_inel = ks_scaled(np.interp(times[is_inel], t, inel_cdf / p_inel))
assert ks_inel < KS_LIMIT

# launched against the force: slows, turns, speeds up
times_back, _, _ = simulate(v_back, bound, count, rng)
ks_back = ks_scaled(1 - np.exp(-hazard(times_back, v_back)))
assert ks_back < KS_LIMIT

# ---------- bound set too low ----------
times_low, _, _ = simulate(v0, low_bound, count, rng)
H_clip = cumulative_trapezoid(np.minimum(rate_t, low_bound), t, initial=0)
mean_clip = trapezoid(np.exp(-H_clip), t)
ks_clip = ks_scaled(1 - np.exp(-np.interp(times_low, t, H_clip)))
ks_wrong = ks_scaled(1 - np.exp(-hazard(times_low, v0)))
assert ks_clip < KS_LIMIT and ks_wrong > 10

# ---------- frozen initial rate is a different law ----------
frozen = rng.exponential(1 / rate0, count)
ks_frozen = ks_scaled(1 - np.exp(-hazard(frozen, v0)))
assert ks_frozen > 10

# ---------- sizes of neglected effects ----------
def mean_with(field_factor, rate_factor=lambda energy: 1.0):
    """Mean flight time for a modified field or collision frequency."""
    def rhs(time, y):
        z, v, haz, _ = y
        nu = float(rates(v)[0]) * rate_factor(energy_of(v))
        return [v, accel * field_factor(z, time), nu, math.exp(-haz)]
    out = solve_ivp(rhs, (0, 100e-9), [0, v0, 0, 0], max_step=1e-10,
                    rtol=1e-8, atol=[1e-10, 1e-2, 1e-9, 1e-17])
    assert out.success
    return out.y[3, -1]


omega = 2 * math.pi * rf_mhz * 1e6
uniform = mean_with(lambda z, s: 1.0)
assert abs(uniform / mean_time - 1) < 1e-5
change_sheath = mean_with(lambda z, s: max(0.0, 1 - z / (sheath_cm * 0.01))) / uniform - 1
change_rf = mean_with(lambda z, s: math.cos(omega * s)) / uniform - 1
change_sigma = mean_with(lambda z, s: 1.0, lambda e: 0.5 if e < 2 else 1.0) / uniform - 1
coulomb = (plasma_density_cm3 * 1e6 * q**4 * coulomb_log
           / (4 * math.pi * const.epsilon_0**2 * m**2 * v0**3))
atom_speed = math.sqrt(3 * const.k * gas_temp / (39.95 * const.atomic_mass))

# ---------- printed results ----------
median_time = brentq(lambda s: hazard(s, v0) - math.log(2), 0, 50e-9)
median_energy = energy_of(v0 + accel * median_time)
median_path = (median_energy - start_ev) / field
print(f"inputs: {pressure_mtorr:.0f} mTorr, {gas_temp:.0f} K, {field_v_cm:.0f} V/cm, start {start_ev:.1f} eV")
print(f"elastic model: peak {peak_sigma*1e20:.0f}e-20 m2 at {peak_ev:.0f} eV")
print(f"inelastic model: prefactor {inel_sigma*1e20:.0f}e-20 m2, threshold {threshold_ev:.0f} eV")
print(f"gas density: {density:.4e} m^-3")
print(f"start speed: {v0:.4e} m/s; acceleration: {accel:.4e} m/s2")
print(f"collision frequency at start: {rate0:.4e} s^-1")
print(f"largest collision frequency: {max_rate:.4e} s^-1 at {max_energy:.2f} eV")
print(f"chosen bound: {bound:.2e} s^-1; larger bound: {large_bound:.2e} s^-1")
print("energy eV | time ns | frequency s^-1 | acceptance | S exact | S simulated")
for e in (1.0, 3.0, 6.0, 9.0, 12.0, 20.0):
    te = (float(speed_of(e)) - v0) / accel
    nu = float(rates(speed_of(e))[0])
    print(f"{e:5.1f} | {te*1e9:.3f} | {nu:.3e} | {nu/bound:.4f} | "
          f"{math.exp(-hazard(te, v0)):.4f} | {np.mean(times > te):.4f}")
print(f"mean flight time: exact {mean_time*1e9:.4f} ns, simulated {times.mean()*1e9:.4f} ns")
print(f"median flight: {median_time*1e9:.4f} ns, {median_energy:.3f} eV, {median_path*1e3:.3f} mm")
print(f"inelastic fraction: exact {p_inel:.5f}, simulated {is_inel.mean():.5f}")
print(f"candidates per collision, chosen bound: exact {bound*mean_time:.4f}, simulated {nulls.mean()+1:.4f}")
print(f"candidates per collision, larger bound: exact {large_bound*mean_time:.4f}, simulated {nulls2.mean()+1:.4f}")
print(f"simulated flights per case: {count}")
print(f"scaled KS gap (limit {KS_LIMIT}): chosen {ks_main:.2f}, larger {ks_large:.2f}")
print(f"scaled KS gap: inelastic times {ks_inel:.2f}, 8 eV start against force {ks_back:.2f}")
print(f"integral equation, largest error in S: {volterra_error:.1e}")
print(f"bound too low ({low_bound:.1e} s^-1): mean {times_low.mean()*1e9:.4f} ns, clipped law {mean_clip*1e9:.4f} ns")
print(f"bound too low, scaled KS gap: clipped law {ks_clip:.2f}, exact law {ks_wrong:.1f}")
print(f"frozen initial frequency: mean {1e9/rate0:.3f} ns, scaled KS gap {ks_frozen:.1f}")

trace_rng = np.random.default_rng(7)
while True:                       # first history with exactly three nulls
    history, clock = [], 0.0
    while True:
        clock += trace_rng.exponential(1 / bound)
        chance = float(rates(v0 + accel * clock)[0]) / bound
        draw = trace_rng.random()
        history.append((clock, chance, draw))
        if draw < chance:
            break
    if len(history) == 4:
        break
print("one history, selected to have three nulls:")
for clock, chance, draw in history:
    verdict = "real" if draw < chance else "null"
    print(f"  t {clock*1e9:.4f} ns, energy {energy_of(v0+accel*clock):.3f} eV, "
          f"acceptance {chance:.4f}, draw {draw:.4f}: {verdict}")
print(f"neglected, field falling to zero over {sheath_cm:.0f} cm: mean time {100*change_sheath:+.2f} %")
print(f"neglected, {rf_mhz} MHz cosine field from its crest: mean time {100*change_rf:+.2f} %")
print(f"neglected, cross section halved below 2 eV: mean time {100*change_sigma:+.2f} %")
print(f"neglected, Coulomb/gas frequency at start: {100*coulomb/rate0:.2f} % "
      f"(density {plasma_density_cm3:.0e} cm^-3, log {coulomb_log:.0f})")
print(f"neglected, argon thermal speed/electron start speed: {atom_speed/v0:.2e}")
print("done: every assertion held")
```

Output:

```
inputs: 100 mTorr, 300 K, 20 V/cm, start 1.0 eV
elastic model: peak 16e-20 m2 at 12 eV
inelastic model: prefactor 8e-20 m2, threshold 12 eV
gas density: 3.2188e+21 m^-3
start speed: 5.9310e+05 m/s; acceleration: 3.5176e+14 m/s2
collision frequency at start: 5.0558e+07 s^-1
largest collision frequency: 1.4642e+09 s^-1 at 27.28 eV
chosen bound: 1.50e+09 s^-1; larger bound: 3.00e+09 s^-1
energy eV | time ns | frequency s^-1 | acceptance | S exact | S simulated
  1.0 | 0.000 | 5.056e+07 | 0.0337 | 1.0000 | 1.0000
  3.0 | 1.234 | 2.490e+08 | 0.1660 | 0.8471 | 0.8474
  6.0 | 2.444 | 5.986e+08 | 0.3990 | 0.5127 | 0.5137
  9.0 | 3.372 | 8.797e+08 | 0.5865 | 0.2573 | 0.2583
 12.0 | 4.155 | 1.058e+09 | 0.7054 | 0.1200 | 0.1206
 20.0 | 5.854 | 1.415e+09 | 0.9431 | 0.0137 | 0.0138
mean flight time: exact 2.5861 ns, simulated 2.5887 ns
median flight: 2.4852 ns, 6.121 eV, 2.560 mm
inelastic fraction: exact 0.00971, simulated 0.00987
candidates per collision, chosen bound: exact 3.8792, simulated 3.8777
candidates per collision, larger bound: exact 7.7584, simulated 7.7643
simulated flights per case: 400000
scaled KS gap (limit 2.2): chosen 0.90, larger 0.96
scaled KS gap: inelastic times 0.78, 8 eV start against force 0.57
integral equation, largest error in S: 4.0e-08
bound too low (5.0e+08 s^-1): mean 3.0452 ns, clipped law 3.0372 ns
bound too low, scaled KS gap: clipped law 1.32, exact law 67.2
frozen initial frequency: mean 19.779 ns, scaled KS gap 464.7
one history, selected to have three nulls:
  t 0.9091 ns, energy 2.369 eV, acceptance 0.1191, draw 0.6622: null
  t 1.3424 ns, energy 3.226 eV, acceptance 0.1834, draw 0.8451: null
  t 2.4757 ns, energy 6.093 eV, acceptance 0.4058, draw 0.9039: null
  t 2.9762 ns, energy 7.646 eV, acceptance 0.5104, draw 0.1455: real
neglected, field falling to zero over 1 cm: mean time +6.62 %
neglected, 13.56 MHz cosine field from its crest: mean time +0.39 %
neglected, cross section halved below 2 eV: mean time +2.72 %
neglected, Coulomb/gas frequency at start: 0.76 % (density 1e+10 cm^-3, log 10)
neglected, argon thermal speed/electron start speed: 7.30e-04
done: every assertion held
```
